# Maxwell-Wagner Relaxation in a Leaky Two-Layer Gate Dielectric: a numerical check

```python
"""Maxwell-Wagner relaxation of a leaky two-layer gate dielectric.

Result under test: after a voltage step V on an initially uncharged stack, the
fields relax exponentially from
E1/E2 = eps2/eps1 to E1/E2 = sig2/sig1 with the time constant
    tau = (eps1*d2 + eps2*d1) / (sig1*d2 + sig2*d1).
Layer 1 is on the gate side, layer 2 on the semiconductor side.
d: thickness, eps: permittivity, sig: conductivity, E: field (gate to
semiconductor), q: interface charge per area, J: external current density.
SI units are used inside; engineering units are printed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq


def closed_form(stack, V, t):
    """Derived formulas: E1, E2, q, J at time t, and tau."""
    d1, eps1, sig1, d2, eps2, sig2 = stack
    D = eps1 * d2 + eps2 * d1
    S = sig1 * d2 + sig2 * d1
    tau = D / S
    decay = np.exp(-t / tau)
    contrast = eps2 * sig1 - eps1 * sig2
    E1 = V * (sig2 / S + (eps2 / D - sig2 / S) * decay)
    E2 = V * (sig1 / S + (eps1 / D - sig1 / S) * decay)
    q = V * contrast / S * (1 - decay)
    J = V * sig1 * sig2 / S + V * d1 * d2 * contrast**2 / (D**2 * S) * decay
    return E1, E2, q, J, tau


def cell_chain(stack, V, t):
    """Gauss law and continuity on six cells; charge may sit at any node."""
    d1, eps1, sig1, d2, eps2, sig2 = stack
    parts = np.array([0.2, 0.5, 0.3])
    width = np.concatenate([d1 * parts, d2 * parts])
    cap = np.repeat([eps1, eps2], 3) / width
    cond = np.repeat([sig1, sig2], 3) / width
    diff = np.zeros((6, 5))            # voltage drops from node potentials
    for node in range(5):
        diff[node, node] = -1.0
        diff[node + 1, node] = 1.0
    gate = np.zeros(6)
    gate[0] = V
    C = diff.T @ (cap[:, None] * diff)
    G = diff.T @ (cond[:, None] * diff)
    start = -np.linalg.solve(C, diff.T @ (cap * gate))
    end = -np.linalg.solve(G, diff.T @ (cond * gate))
    rate = np.linalg.solve(C, G)
    deviation = expm(-rate * t) @ (start - end)
    drop = gate + diff @ (end + deviation)
    drop_rate = -diff @ (rate @ deviation)
    node_charge = diff.T @ (cap * drop)
    return drop / width, node_charge, cond * drop + cap * drop_rate


def compare(stack, V, t):
    E1, E2, q, J, tau = closed_form(stack, V, t)
    field, charge, current = cell_chain(stack, V, t)
    scale_E = V / min(stack[0], stack[3])
    scale_q = max(stack[1], stack[4]) * scale_E
    scale_J = max(stack[2], stack[5]) * scale_E
    assert np.allclose(field[:3], E1, rtol=0, atol=1e-9 * scale_E)
    assert np.allclose(field[3:], E2, rtol=0, atol=1e-9 * scale_E)
    assert np.allclose(charge, [0, 0, q, 0, 0], rtol=0, atol=1e-9 * scale_q)
    assert np.allclose(current, J, rtol=0, atol=1e-9 * scale_J)


# Random stacks: formulas, bounds on tau, and direction of the drift.
rng = np.random.default_rng(4)
for trial in range(30):
    d1, d2 = rng.uniform(0.5, 3, 2)
    eps1, eps2 = rng.uniform(1, 10, 2)
    sig1, sig2 = 10 ** rng.uniform(-2, 1, 2)
    stack = (d1, eps1, sig1, d2, eps2, sig2)
    tau = closed_form(stack, 1.0, 0.0)[4]
    for multiple in (0.0, 0.4, 1.0, 3.0):
        compare(stack, 1.0, multiple * tau)
    f0, fa, fb = [cell_chain(stack, 1.0, x * tau)[0][3] for x in (0, 1, 2)]
    tau_seen = tau / np.log((fa - f0) / (fb - fa))
    own = (eps1 / sig1, eps2 / sig2)
    assert min(own) < tau_seen < max(own)
    assert (fb > f0) == (own[1] > own[0])

# Equal eps/sig in both layers: no relaxation.
matched = (1.0, 2.0, 0.6, 1.7, 5.0, 1.5)
assert np.allclose(cell_chain(matched, 1.0, 0.0)[0],
                   cell_chain(matched, 1.0, 4.0)[0], atol=1e-11)

# Start fully uncharged through a small series resistance.
trial_stack = (1.0, 4.0, 2.0, 1.5, 3.0, 0.1)
d1, eps1, sig1, d2, eps2, sig2 = trial_stack
tau = closed_form(trial_stack, 1.0, 0.0)[4]
c = np.array([eps1 / d1, eps2 / d2])
g = np.array([sig1 / d1, sig2 / d2])
lead_time = 1e-6 * tau
R = lead_time * np.sum(1 / c)
A = -(np.ones((2, 2)) / R + np.diag(g)) / c[:, None]
steady = -np.linalg.solve(A, 1 / (R * c))
for t, t_formula in ((20 * lead_time, 0.0), (tau, tau)):
    volts = steady - expm(A * t) @ steady
    fields = volts / np.array([d1, d2])
    assert np.allclose(fields, closed_form(trial_stack, 1.0, t_formula)[:2],
                       atol=1e-4)      # finite lead time shifts by less than 1e-5

# Example: Al2O3 (layer 1) on SiO2 (layer 2) on n-type 4H-SiC.
nm, per_cm = 1e-9, 100.0
MVcm = 1e8
k1, k2 = 9.0, 3.9
T, V = 448.0, 2.0
d1, d2 = 40 * nm, 20 * nm
sig1, sig2 = 1e-14 * per_cm, 1e-17 * per_cm
eps1, eps2 = k1 * const.epsilon_0, k2 * const.epsilon_0
stack = (d1, eps1, sig1, d2, eps2, sig2)
E1i, E2i, _, Ji, tau = closed_form(stack, V, 0.0)
E1f, E2f, qf, Jf, _ = closed_form(stack, V, np.inf)
for t in (0.0, 0.5 * tau, 2 * tau):
    compare(stack, V, t)
extra_V = qf * d1 / eps1
E2_equivalent = cell_chain(stack, V + extra_V, 0.0)[0][3]
assert abs(E2_equivalent / E2f - 1) < 1e-9

# Field-enhanced conduction; the given conductivities are low-field limits.
vt = const.k * T / const.e
D = eps1 * d2 + eps2 * d1
hop = 1 * nm
optical1, optical2 = 3.0, 2.1


def ohmic(E, sig, optical):
    return sig * E


def hopping(E, sig, optical):
    return sig * 2 * vt / hop * np.sinh(hop * E / (2 * vt))


def pf_factor(E, optical):
    lowering = np.sqrt(const.e * E / (np.pi * optical * const.epsilon_0))
    return np.exp(lowering / vt)


def poole_frenkel(E, sig, optical):
    return sig * E * pf_factor(E, optical)


def end_and_time(law):
    """Final E2 and the time to cover 1 - 1/e of the change."""
    def imbalance(E2):
        E1 = (V - E2 * d2) / d1
        return law(E1, sig1, optical1) - law(E2, sig2, optical2)
    final = brentq(imbalance, 0.0, V / d2, xtol=1e-3)
    change = final - E2i
    time = quad(lambda s: D / d1 * change / imbalance(E2i + s * change),
                0, 1 - np.exp(-1))[0]
    return final, time


check_field, check_time = end_and_time(ohmic)
assert abs(check_field / E2f - 1) < 1e-8
assert abs(check_time / tau - 1) < 1e-6
hop_field, hop_time = end_and_time(hopping)
pf_field, pf_time = end_and_time(poole_frenkel)

# Tunnelling plus thermal emission from SiC through or over SiO2. The whole
# barrier is lowered by the greatest image-force amount: an upper estimate.
barrier, mass_ratio = 2.7, 0.42
lowered = barrier - np.sqrt(const.e * E2f / (4 * np.pi * optical2
                                             * const.epsilon_0))
energy = np.linspace(0, barrier + 1, 20001)
entry = np.maximum(lowered - energy, 0)
leave = np.maximum(lowered - energy - E2f * d2, 0)
action = (4 * np.sqrt(2 * mass_ratio * const.m_e * const.e)
          / (3 * const.hbar * E2f) * (entry**1.5 - leave**1.5))
richardson = 4 * np.pi * const.e * const.m_e * const.k**2 / const.h**3
weight = np.exp(-action - energy / vt) / vt
J_barrier = richardson * T**2 * np.sum((weight[1:] + weight[:-1]) / 2
                                       * np.diff(energy))

# Accumulation layer in the semiconductor (classical electron gas, Boltzmann
# statistics; quantum confinement is left out and would raise the bending).
donors = 1e22
eps_s = 9.7 * const.epsilon_0
Nc = 1.7e25 * (T / 300) ** 1.5


def bending(E2):
    target = (eps2 * E2) ** 2 / (2 * eps_s * vt * const.e * donors)
    return brentq(lambda u: np.exp(u) - u - 1 - target, 1e-6, 30)


u_i, u_f = bending(E2i), bending(E2f)
activation, T_room = 0.6, 298.0
slowing = np.exp(activation * const.e / const.k * (1 / T_room - 1 / T))
lead_R, area = 50.0, 1e-7
C_area = 1 / (d1 / eps1 + d2 / eps2)
breakdown_rough = 10 * MVcm

print("Example: layer 1 Al2O3, layer 2 SiO2, on n-type 4H-SiC")
print(f"thickness d1, d2: {d1/nm:.0f}, {d2/nm:.0f} nm")
print(f"relative permittivity 1, 2 (rough): {k1:.1f}, {k2:.1f}")
print(f"conductivity 1, 2 (rough): {sig1/per_cm:.1e}, {sig2/per_cm:.1e} S/cm")
print(f"voltage across dielectric: {V:.1f} V; temperature: {T:.0f} K")
print(f"own times eps/sig, layers 1, 2: {eps1/sig1:.2f}, {eps2/sig2:.0f} s")
print(f"relaxation time tau: {tau:.1f} s = {tau/60:.2f} min")
print(f"time for 90 % of the change: {tau*np.log(10):.0f} s")
print(f"initial E1, E2: {E1i/MVcm:.4f}, {E2i/MVcm:.4f} MV/cm")
print(f"final E1, E2: {E1f/MVcm:.6f}, {E2f/MVcm:.4f} MV/cm")
print(f"ratio E2/E1 initial, final: {E2i/E1i:.3f}, {E2f/E1f:.1f}")
print(f"SiO2 field growth factor: {E2f/E2i:.3f}")
print(f"initial voltage on layers 1, 2: {E1i*d1:.4f}, {E2i*d2:.4f} V")
print(f"final voltage on layers 1, 2: {E1f*d1:.5f}, {E2f*d2:.5f} V")
print(f"final interface charge: {qf*100:.4f} uC/cm2")
print(f"same as elementary charges: {qf/const.e/1e4:.3e} per cm2")
print(f"equivalent extra gate voltage: {extra_V:.3f} V")
print(f"current after charging pulse, final: {Ji*1e8:.1f}, {Jf*1e8:.3f} pA/cm2")
print("t (s) | E1 (MV/cm) | E2 (MV/cm) | q (uC/cm2) | J (pA/cm2)")
for t in (0, 30, 100, 300, 1000):
    e1, e2, q, J, _ = closed_form(stack, V, t)
    print(f"{t:5d} | {e1/MVcm:.4f} | {e2/MVcm:.4f} | {q*100:.4f} | {J*1e8:.2f}")
print("Neglected effects")
print(f"hop length assumed: {hop/nm:.1f} nm")
print(f"hopping law: final E2 {hop_field/MVcm:.4f} MV/cm, 63 % time {hop_time:.1f} s")
print(f"optical permittivity 1, 2 (rough): {optical1:.1f}, {optical2:.1f}")
print(f"Poole-Frenkel factor at initial fields, layers 1, 2: "
      f"{pf_factor(E1i, optical1):.0f}, {pf_factor(E2i, optical2):.0f}")
print(f"Poole-Frenkel in both: final E2 {pf_field/MVcm:.4f} MV/cm, "
      f"63 % time {pf_time:.3f} s")
print(f"barrier (rough): {barrier:.1f} eV; tunnelling mass (rough): {mass_ratio:.2f} m_e")
print(f"tunnelling plus emission current (upper estimate), final E2: {J_barrier/1e4:.1e} A/cm2")
print(f"ratio of that to final ohmic current: {J_barrier/Jf:.1e}")
print(f"rough SiO2 breakdown field: {breakdown_rough/MVcm:.0f} MV/cm")
print(f"final E2 over breakdown field: {E2f/breakdown_rough:.3f}")
print(f"SiC donor density assumed: {donors/1e6:.0e} per cm3")
print(f"classical SiC band bending initial, final: {u_i*vt:.3f}, {u_f*vt:.3f} V")
print(f"drift of classical band bending over V: {(u_f-u_i)*vt/V*100:.1f} %")
print(f"classical surface electron density over Nc, final: {np.exp(u_f)*donors/Nc:.2f}")
print(f"activation energy assumed, both layers: {activation:.1f} eV")
print(f"tau at {T_room:.0f} K: {tau*slowing/3600:.0f} h (factor {slowing:.0f})")
print(f"lead resistance, gate area assumed: {lead_R:.0f} ohm, {area*1e4:.0e} cm2")
print(f"lead charging time constant: {lead_R*C_area*area*1e9:.2f} ns")
print("verified")
```

Output:

```
Example: layer 1 Al2O3, layer 2 SiO2, on n-type 4H-SiC
thickness d1, d2: 40, 20 nm
relative permittivity 1, 2 (rough): 9.0, 3.9
conductivity 1, 2 (rough): 1.0e-14, 1.0e-17 S/cm
voltage across dielectric: 2.0 V; temperature: 448 K
own times eps/sig, layers 1, 2: 79.69, 34531 s
relaxation time tau: 148.5 s = 2.47 min
time for 90 % of the change: 342 s
initial E1, E2: 0.2321, 0.5357 MV/cm
final E1, E2: 0.000998, 0.9980 MV/cm
ratio E2/E1 initial, final: 2.308, 1000.0
SiO2 field growth factor: 1.863
initial voltage on layers 1, 2: 0.9286, 1.0714 V
final voltage on layers 1, 2: 0.00399, 1.99601 V
final interface charge: 0.3438 uC/cm2
same as elementary charges: 2.146e+12 per cm2
equivalent extra gate voltage: 1.726 V
current after charging pulse, final: 1080.7, 9.980 pA/cm2
t (s) | E1 (MV/cm) | E2 (MV/cm) | q (uC/cm2) | J (pA/cm2)
    0 | 0.2321 | 0.5357 | 0.0000 | 1080.68
   30 | 0.1898 | 0.6203 | 0.0629 | 884.77
  100 | 0.1189 | 0.7623 | 0.1685 | 555.89
  300 | 0.0316 | 0.9367 | 0.2983 | 151.90
 1000 | 0.0013 | 0.9975 | 0.3434 | 11.25
Neglected effects
hop length assumed: 1.0 nm
hopping law: final E2 0.9974 MV/cm, 63 % time 147.3 s
optical permittivity 1, 2 (rough): 3.0, 2.1
Poole-Frenkel factor at initial fields, layers 1, 2: 237, 20520
Poole-Frenkel in both: final E2 0.6195 MV/cm, 63 % time 0.144 s
barrier (rough): 2.7 eV; tunnelling mass (rough): 0.42 m_e
tunnelling plus emission current (upper estimate), final E2: 2.3e-19 A/cm2
ratio of that to final ohmic current: 2.3e-08
rough SiO2 breakdown field: 10 MV/cm
final E2 over breakdown field: 0.100
SiC donor density assumed: 1e+16 per cm3
classical SiC band bending initial, final: 0.224, 0.271 V
drift of classical band bending over V: 2.4 %
classical surface electron density over Nc, final: 0.36
activation energy assumed, both layers: 0.6 eV
tau at 298 K: 103 h (factor 2497)
lead resistance, gate area assumed: 50 ohm, 1e-03 cm2
lead charging time constant: 4.62 ns
verified
```
